# The Quinn–Ferrell lifetime from the on-shell GW self-energy

An electron added to a metal above the Fermi energy can drop to a lower empty state and hand the energy difference to the other electrons. In the GW approximation the rate of this process is contained in the imaginary part of the self-energy. We reduce that imaginary part to a double integral over energy and momentum transfer, and evaluate the integral first for small excitation energy and then for high density.

## Premises and conventions

1. **System.** The electrons form a homogeneous, spin-unpolarised gas of density $n$ on a uniform neutralising background, at zero temperature. They have the free mass $m$ and interact through $V_q=4\pi e^2/q^2$, where $e^2$ stands for the squared elementary charge divided by $4\pi\varepsilon_0$.
2. **Self-energy.** The self-energy is $\Sigma=iG_0W$, with the free propagator $G_0$ and the screened interaction $W$ of the random-phase approximation (RPA).
3. **On-shell evaluation.** In the Dyson equation, $\Sigma$ is evaluated at the free-particle energy. Its real part on the Fermi surface is absorbed into the chemical potential, and the variation of the real part with momentum and energy is dropped. The quasiparticle thus keeps the free dispersion and unit weight.

Single-particle energies are measured from the Fermi energy, $\xi_k=\hbar^2k^2/2m-E_F$, and the occupation is $f_k=\theta(-\xi_k)$. The second arguments of $G_0$, $\Sigma$ and $W$ are energies, and $\eta$ is a positive infinitesimal. A superscript $R$ marks a retarded function; the other propagators are time ordered. The added electron has wave number $k>k_F$, energy $E=\hbar^2k^2/2m$ and excitation energy $\varepsilon=E-E_F=\xi_k$.

The Fermi wave number is $k_F=(3\pi^2n)^{1/3}$, and $E_F=\hbar^2k_F^2/2m$. The density of states at the Fermi level for both spins, the Thomas–Fermi wave number and the plasma angular frequency are

$$
N_0=\frac{mk_F}{\pi^2\hbar^2}=\frac{3n}{2E_F},\qquad q_{TF}^2=4\pi e^2N_0,\qquad \omega_p^2=\frac{4\pi ne^2}{m}.
$$

With the Bohr radius $a_0=\hbar^2/me^2$, the density parameter $r_s$ is defined by $1/n=\tfrac{4\pi}{3}(r_sa_0)^3$. Hence $k_Fa_0=b/r_s$ with $b=(9\pi/4)^{1/3}$. The problem has two dimensionless parameters,

$$
\delta=\frac{\varepsilon}{E_F},\qquad \lambda=\frac{q_{TF}}{2k_F},\qquad\text{with}\quad \lambda^2=\frac{1}{\pi k_Fa_0}=\frac{r_s}{\pi b}. \tag{1}
$$

Low energy means small $\delta$, and high density means small $\lambda$. Inserting $n=\tfrac23N_0E_F$ into the plasma frequency gives $(\hbar\omega_p)^2=\tfrac23E_F\,\hbar^2q_{TF}^2/m$. Since $\hbar^2q_{TF}^2/m=8\lambda^2E_F$,

$$
\hbar\omega_p=\frac{4}{\sqrt3}\,\lambda E_F. \tag{2}
$$

By premise 3, the propagator of the added electron, as a function of an energy $\varepsilon'$, is $G=1/(\varepsilon'-\xi_k+i\Gamma/2)$ with $\Gamma=-2\,\mathrm{Im}\,\Sigma(k,\xi_k)$. We shall find $\Gamma>0$, so the pole lies in the lower half plane. For $t>0$ the Fourier transform is then proportional to $\exp(-i\xi_kt/\hbar-\Gamma t/2\hbar)$. Its squared modulus, the probability that the electron is still in its initial state, decays as $e^{-t/\tau}$ with

$$
\frac{\hbar}{\tau}=\Gamma=2\,|\mathrm{Im}\,\Sigma(k,\xi_k)|. \tag{3}
$$

## The imaginary part of the self-energy

Write $\mathbf p=\mathbf k-\mathbf q$ for the wave vector of the intermediate electron. Premise 2 reads

$$
\Sigma(k,\varepsilon)=i\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{d\nu}{2\pi}\,e^{i\nu0^+}G_0(p,\varepsilon+\nu)\,W(q,\nu),
$$

$$
G_0(p,\varepsilon)=\frac{1-f_p}{\varepsilon-\xi_p+i\eta}+\frac{f_p}{\varepsilon-\xi_p-i\eta}. \tag{4}
$$

The function $W^R-V_q$ is analytic in the upper half of the $\nu$ plane, vanishes at large $|\nu|$, and has an imaginary part that is odd in $\nu$. It therefore obeys a Kramers–Kronig relation. The time-ordered $W$ equals $W^R$ for $\nu>0$ and is even in $\nu$, so that

$$
W(q,\nu)=V_q+\int_0^\infty\! d\Omega\,B(q,\Omega)\left[\frac{1}{\nu-\Omega+i\eta}-\frac{1}{\nu+\Omega-i\eta}\right], \tag{5}
$$

with the spectral function $B(q,\Omega)=-\mathrm{Im}\,W^R(q,\Omega)/\pi$.

For the term $V_q$, the convergence factor closes the contour in the upper half plane, around the pole of the occupied states. The result is the exchange self-energy $\Sigma_x=-\int d^3q\,V_qf_p/(2\pi)^3$, which is real.

For each $\Omega$ in the second term of (5), the integrand falls as $\nu^{-3}$, and the contour may be closed on either side. If the state $p$ is empty, the pole of $G_0$ lies below the real axis. We close above and pick up the pole at $\nu=-\Omega+i\eta$, where the bracket has residue $-1$. The numerical factor is $(i/2\pi)(2\pi i)(-1)=1$. If the state is occupied, we close below and pick up the pole at $\nu=\Omega-i\eta$, with the factor $(i/2\pi)(-2\pi i)(+1)=1$. Together,

$$
\Sigma=\Sigma_x+\int\!\frac{d^3q}{(2\pi)^3}\int_0^\infty\! d\Omega\,B(q,\Omega)\left[\frac{1-f_p}{\varepsilon-\xi_p-\Omega+i\eta}+\frac{f_p}{\varepsilon-\xi_p+\Omega-i\eta}\right]. \tag{6}
$$

For $\varepsilon>0$ the second denominator cannot vanish, because $\xi_p<0$ in that term. In the first term we use $\mathrm{Im}\,(x+i\eta)^{-1}=-\pi\delta_D(x)$, where $\delta_D$ is the Dirac function. It sets $\Omega=\varepsilon-\xi_p$, which must be positive. Equation (3) becomes

$$
\frac{\hbar}{\tau}=2\int\!\frac{d^3q}{(2\pi)^3}\,\bigl[-\mathrm{Im}\,W^R(q,\varepsilon-\xi_p)\bigr]\,\theta(\xi_p)\,\theta(\varepsilon-\xi_p). \tag{7}
$$

The step functions confine the final state to the shell between the Fermi energy and the initial energy.

On shell, the energy transfer is $\nu=\xi_k-\xi_p=(\hbar^2/2m)(2kq\mu-q^2)$, where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. At fixed $q$ we have $d\mu=m\,d\nu/\hbar^2kq$, and $d^3q=2\pi q^2\,dq\,d\mu$. At fixed $\nu$ the final wave number is $p=(k^2-2m\nu/\hbar^2)^{1/2}$, and the triangle inequality gives $k-p\le q\le k+p$. Therefore

$$
\frac{\hbar}{\tau}=\frac{m}{2\pi^2\hbar^2k}\int_0^\varepsilon\! d\nu\int_{k-p}^{k+p}\! dq\;q\,\bigl[-\mathrm{Im}\,W^R(q,\nu)\bigr]. \tag{8}
$$

## The screened interaction

In the RPA, $W^R=V_q/(1-V_q\chi_0^R)$, with the density response of the free gas

$$
\chi_0^R(q,\nu)=2\int\!\frac{d^3k'}{(2\pi)^3}\,\frac{f_{k'}-f_{|\mathbf k'+\mathbf q|}}{\nu+\xi_{k'}-\xi_{|\mathbf k'+\mathbf q|}+i\eta}.
$$

The factor 2 counts the spins. Introduce the variables

$$
z=\frac{q}{2k_F},\qquad u=\frac{\nu}{4E_Fz}.
$$

In the term containing $f_{|\mathbf k'+\mathbf q|}$, shift $\mathbf k'\to\mathbf k'-\mathbf q$, so that both terms are integrals over the Fermi sphere. Cut the sphere into discs perpendicular to $\mathbf q$, at height $k_Fs$ with $-1<s<1$. A disc has volume $\pi k_F^3(1-s^2)\,ds$, and the two denominators are $4E_Fz\,(u\mp z-s)$. Using $k_F^3/16\pi^2E_F=N_0/8$, we obtain $\chi_0^R=-N_0L$, where

$$
L(z,u)=\frac{1}{8z}\int_{-1}^{1}\!ds\,(1-s^2)\left[\frac{1}{u+z-s+i\eta}-\frac{1}{u-z-s+i\eta}\right]. \tag{9}
$$

Each term is integrated by writing $1-s^2=(1-a^2)+(a-s)(a+s)$, with $a=u\pm z$:

$$
\Phi(a)\equiv\int_{-1}^1\!\frac{(1-s^2)\,ds}{a-s+i\eta}=2a+g(a)-i\pi(1-a^2)_+,\qquad g(a)=(1-a^2)\ln\left|\frac{a+1}{a-1}\right|.
$$

Here $(x)_+$ is the larger of $x$ and zero. The real and imaginary parts of the Lindhard function $L=L_1+iL_2$ follow:

$$
L_1=\frac12+\frac{g(u+z)-g(u-z)}{8z},\qquad L_2=\frac{\pi}{8z}\Bigl[\bigl(1-(u-z)^2\bigr)_+-\bigl(1-(u+z)^2\bigr)_+\Bigr]. \tag{10}
$$

We need two properties of this function.

**Pair spectrum.** For $\nu>0$, $L_2$ is positive in the electron–hole continuum $|u-z|<1$ and zero outside it. When $u+z\le1$, neither bracket in $L_2$ is cut off, and their difference is $4uz$. Cutting off at zero cannot increase the difference. Thus

$$
0\le L_2\le\frac{\pi u}{2},\qquad L_2=\frac{\pi u}{2}\quad\text{for } u+z\le1. \tag{11}
$$

In dimensional form the equality is $-\mathrm{Im}\,\chi_0^R=m^2\nu/2\pi\hbar^4q$. The spectral weight of low-energy pairs is linear in their energy.

**Static limit.** Since $g$ is odd, $L(z,0)=\tfrac12+g(z)/4z\equiv\ell(z)$. Expanding the logarithm for $0<z<1$ gives

$$
\ell(z)=1-\sum_{j=1}^\infty\frac{z^{2j}}{4j^2-1},\qquad\text{hence}\quad 1-\frac{z^2}{2}\le\ell(z)\le1. \tag{12}
$$

The lower bound uses $z^{2j}\le z^2$ and the telescoping sum $\sum_j(4j^2-1)^{-1}=\tfrac12$.

Because $V_qN_0=\lambda^2/z^2$, the screened interaction is

$$
W^R=\frac{\lambda^2}{N_0D},\qquad D=z^2+\lambda^2L,\qquad -\mathrm{Im}\,W^R=\frac{\lambda^4L_2}{N_0|D|^2}. \tag{13}
$$

The last form holds where $D\neq0$, and it is non-negative, as required for (3).

## Decay below the plasmon threshold

Inside the continuum $D$ has a positive imaginary part and cannot vanish. A zero of $D$ outside the continuum would be a plasmon pole and would add a Dirac function to $\mathrm{Im}\,W^R$. To locate such zeros, combine the two fractions in (9) for $|u-z|\ge1$:

$$
L=\frac14\int_{-1}^1\frac{(1-s^2)\,ds}{z^2-(u-s)^2}.
$$

If $z-u\ge1$, the integrand is positive and $D>0$. If $u-z\ge1$, the integrand is negative, and

$$
-L\ge\frac14\int_{-1}^1\frac{(1-s^2)\,ds}{(u-s)^2}\ge\frac{1}{3u^2}.
$$

The second step is Jensen's inequality for the convex function $(u-s)^{-2}$ and the normalised weight $\tfrac34(1-s^2)$, whose mean is zero. With (2), it follows that

$$
D\le z^2-\frac{\lambda^2}{3u^2}=z^2\left[1-\left(\frac{\hbar\omega_p}{\nu}\right)^2\right].
$$

This is negative for $\nu<\hbar\omega_p$. An electron with $\varepsilon<\hbar\omega_p$ therefore meets no plasmon pole in (8), and its whole decay rate comes from the creation of electron–hole pairs.

For such an electron we insert (13) into (8) and set $\nu=y\varepsilon$. We have $q\,dq=4k_F^2z\,dz$ and $k=k_F\sqrt{1+\delta}$, and the constants combine to $4mk_F^2/2\pi^2\hbar^2kN_0=2k_F/k$. The result is

$$
\frac{\hbar}{\tau}=\frac{2E_F\,\delta}{\sqrt{1+\delta}}\int_0^1\!dy\int_{z_-}^{z_+}\!dz\,\frac{\lambda^4\,zL_2(z,u)}{|z^2+\lambda^2L(z,u)|^2}, \tag{14}
$$

where

$$
u=\frac{y\delta}{4z},\qquad z_\pm=\frac12\Bigl[\sqrt{1+\delta}\pm\sqrt{1+(1-y)\delta}\Bigr],\qquad z_+z_-=\frac{y\delta}{4}.
$$

Equation (14) rests on premises 1–3 and on $\varepsilon<\hbar\omega_p$.

## The low-energy limit

Let $\delta\to0$ at fixed $\lambda$. The limits of integration tend to $z_-=0$ and $z_+=1$. At any fixed $z$ between them, $u\to0$. The condition $u+z\le1$ is then eventually met, and (11) gives $zL_2=\pi y\delta/8$. At the same time $D\to z^2+\lambda^2\ell(z)$, which describes static screening.

The convergence is not uniform, because $u=z_+$ at the lower limit $z=z_-$. To take the limit under the integral we need a bound on the integrand. By (11), $zL_2/\delta\le\pi/8$ throughout the domain. It remains to show that $|D|$ stays above a positive constant as $\delta\to0$.

Since $L=[\Phi(u+z)-\Phi(u-z)]/8z$, the function $L$ is the mean, over the interval $u-z<a<u+z$, of

$$
\frac14\Phi'(a)=1-\frac a2\ln\left|\frac{1+a}{1-a}\right|+\frac{i\pi a}{2}\,\theta(1-|a|).
$$

This function equals 1 at $a=0$, is continuous with positive imaginary part for $0<a<1$, and has a real part that tends to $-\infty$ on both sides of $a=1$. In the domain of (14), $u\le z_+\le\sqrt{1+\delta}$. There are consequently constants $c>0$ and $z_0>0$ such that $|L|\ge c$ for $z\le z_0$ and sufficiently small $\delta$. Choosing $z_0$ small enough that $z_0^2\le\lambda^2c/2$ gives $|D|\ge\lambda^2c/2$ in this region. For $z>z_0$ we have $u<\delta/4z_0$, so $D$ tends uniformly to the positive function $z^2+\lambda^2\ell(z)$.

The dominated convergence theorem now applies. With $\int_0^1y\,dy=\tfrac12$, the leading term of (14) is

$$
\frac{\hbar}{\tau}=\frac{\pi}{8}\,E_F\,\delta^2\int_0^1\frac{\lambda^4\,dz}{[z^2+\lambda^2\ell(z)]^2}=\frac{m^3\varepsilon^2}{8\pi^3\hbar^6k_F}\int_0^{2k_F}\!dq\,W(q,0)^2. \tag{15}
$$

Static screening has thus followed from the low-energy limit. One power of $\varepsilon$ in (15) comes from the width of the shell of empty final states, and the other from the linear pair spectrum (11). The ratio $\Gamma/\varepsilon$ vanishes as $\varepsilon\to0$, so the quasiparticle becomes sharp on the scale of its own excitation energy.

## The high-density limit

Substitute $z=\lambda x$, so that $x=q/q_{TF}$. Equation (15) becomes

$$
\frac{\hbar}{\tau}=\frac{\pi^2}{32}\,\lambda E_F\,\delta^2\,S(\lambda),\qquad S(\lambda)=\frac4\pi\int_0^{1/\lambda}\frac{dx}{[x^2+\ell(\lambda x)]^2}. \tag{16}
$$

The factor $S$ can be bracketed by means of (12) and the integral

$$
\int_0^X\frac{dx}{(1+x^2)^2}=\frac12\left[\arctan X+\frac{X}{1+X^2}\right],
$$

which tends to $\pi/4$ as $X\to\infty$. Replacing $\ell$ by 1, which is Thomas–Fermi screening, enlarges the denominator and gives a lower bound. Replacing $\ell$ by $1-\lambda^2x^2/2$ turns the bracket into $1+(1-\lambda^2/2)x^2$. For $\lambda^2<2$, extending the range to infinity and rescaling $x$ then gives an upper bound:

$$
\frac2\pi\left[\arctan\frac1\lambda+\frac{\lambda}{1+\lambda^2}\right]\le S(\lambda)\le\frac{1}{\sqrt{1-\lambda^2/2}}. \tag{17}
$$

Both bounds tend to 1 as $\lambda\to0$, and so $S\to1$ at high density. Equation (2) gives $\lambda E_F=\sqrt3\,\hbar\omega_p/4$, and (16) becomes the **Quinn–Ferrell formula**

$$
\boxed{\;\frac1\tau=\frac{2}{\hbar}\,|\mathrm{Im}\,\Sigma(k,\xi_k)|=\frac{\sqrt3\,\pi^2}{128}\,\omega_p\left(\frac{E-E_F}{E_F}\right)^2\;} \tag{18}
$$

It is the leading term under premises 1–3 when $\delta\to0$ is taken first and $\lambda\to0$ second.

In this limit the momentum transfers are distributed as $(1+x^2)^{-2}$, and a fraction $\tfrac12+\tfrac1\pi$ of the rate comes from $q<q_{TF}$. At $q=q_{TF}$, that is $z=\lambda$, the largest value of $u$ is $\delta/4\lambda=\varepsilon/(\sqrt3\,\hbar\omega_p)$. The small parameters of the derivation are therefore $\varepsilon/E_F$, $\varepsilon/\hbar\omega_p$ and $\lambda$.

To display the dependence on density, use the Hartree energy $E_h=e^2/a_0$, in terms of which

$$
\hbar\omega_p=\sqrt3\,r_s^{-3/2}E_h,\qquad E_F=\frac{b^2E_h}{2r_s^2}.
$$

The combination $\omega_p/E_F^2$ scales as $r_s^{-3/2}r_s^4=r_s^{5/2}$, and (18) gives

$$
\tau=\frac{C}{r_s^{5/2}\,(E-E_F)^2},\qquad C=\frac{32}{3\pi^2}\left(\frac{9\pi}{4}\right)^{4/3}\hbar E_h. \tag{19}
$$

The constant is $C$ = 263 eV² fs. With $E-E_F$ in electronvolts, the lifetime is $\tau$ = 263 $r_s^{-5/2}(E-E_F)^{-2}$ fs. At a given excitation energy, the electron lives longer in the denser gas.

## Illustration: a hot electron in a model of aluminium

Consider an electron 1 eV above the Fermi energy in an aluminium line. We represent the metal by the electron gas of premise 1 with an assumed density parameter $r_s$ = 2. The numbers that follow belong to this model.

The density is $n$ = 2.01 × 10²³ cm⁻³, the Fermi energy is $E_F$ = 12.5 eV, and the plasmon energy is $\hbar\omega_p$ = 16.7 eV. The parameters (1) are $\delta$ = 0.0798 and $\lambda$ = 0.576. Equation (19) gives the Quinn–Ferrell lifetime $\tau$ = 46.4 fs.

The effect of the high-density limit is measured by $S$. The bounds (17) place it between 0.943 and 1.09, and numerical integration of (16) gives $S$ = 0.995. Two corrections act in opposite directions. Ending the momentum integral at $2k_F$ lowers $S$ from 1 to the lower bound, and the decrease of $\ell(z)$ with $z$ weakens the screening and raises it again.

The effect of the low-energy limit follows from (14), which applies because $\varepsilon<\hbar\omega_p$. Its integrand is non-zero in the continuum $|u-z|<1$, that is, between the two values $z=\tfrac12(\sqrt{1+y\delta}\pm1)$. The upper value does not exceed $z_+$, and the product of the two equals $z_+z_-$, so this interval lies within the limits of integration. Integrating numerically with the Lindhard function (10) gives the last row of the table.

| Evaluation | Equation | Width $\hbar/\tau$ (meV) | Lifetime $\tau$ (fs) |
|---|---|---|---|
| Low energy and high density (Quinn–Ferrell) | (18) | 14.2 | 46.4 |
| Low energy, at the model density | (16) | 14.1 | 46.6 |
| Dynamic screening, at the given energy and model density | (14) | 13.0 | 50.7 |

Keeping the model density multiplies the Quinn–Ferrell rate by 0.995, and keeping the finite excitation energy multiplies it by a further factor of 0.921, which is the larger of the two corrections. For this model, the Quinn–Ferrell lifetime of 46.4 fs is 8.4 percent shorter than the on-shell GW lifetime of 50.7 fs from which it was derived.